# The p-Exciton Series at a Dipole-Forbidden Direct Edge: a numerical check

```python
"""
Result under test: for a direct edge between bands of equal parity the exciton
lines are p states, n = 2, 3, ..., at E_gap - Ry/n^2, with strengths
    sum over m of |grad phi(0)|^2 component = (n^2 - 1) / (3 pi a^5 n^5).
Symbols: n principal number, l angular momentum, a exciton radius, Ry exciton
Rydberg, u(r) = r R(r) radial function, c its leading coefficient at r = 0
(u -> c r^(l+1)), Q dimensionless slope of the interband momentum element,
e.p_cv(k) = hbar Q.k.  Radial work uses lengths in a and energies in Ry.
"""
import math
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import eval_genlaguerre, gammaln, zeta

# Quadrature in t = sqrt(x), which resolves the region near the origin
nodes, node_weights = np.polynomial.legendre.leggauss(400)
T = 10.0 * (nodes + 1.0)
X = T**2
DX = 10.0 * node_weights * 2.0 * T


def radial_states(l, extra=None, size=60, beta=0.4):
    """Diagonalize -u'' + [l(l+1)/r^2 - 2/r + extra(r)] u = E u."""
    scale = 2.0 * beta
    r = X / scale
    k = np.arange(size)[:, None]
    alpha = 2.0 * l + 2.0
    norm = np.exp(0.5 * (gammaln(k + 1) - gammaln(k + alpha + 1)))
    lag = eval_genlaguerre(k, alpha, X)
    dlag = np.where(k > 0,
                    -eval_genlaguerre(np.maximum(k - 1, 0), alpha + 1, X), 0.0)
    envelope = norm * X**l * np.exp(-X / 2)
    phi = envelope * X * lag
    dphi = envelope * ((l + 1 - X / 2) * lag + X * dlag)
    potential = l * (l + 1) / r**2 - 2.0 / r
    if extra is not None:
        potential = potential + extra(r)
    ham = scale**2 * (dphi * DX) @ dphi.T + (phi * DX * potential) @ phi.T
    energy, vec = eigh((ham + ham.T) / 2)
    u = math.sqrt(scale) * vec.T @ phi
    at_zero = (norm * eval_genlaguerre(k, alpha, 0.0))[:, 0]
    lead = scale**(l + 1.5) * vec.T @ at_zero
    return energy, u, r, DX / scale, lead


def strength(n):
    return (n**2 - 1) / n**5


# --- Hydrogenic energies, also for non-integer l ---
for l_test in (0, 1, 1.3):
    e_test = radial_states(l_test)[0]
    for nr in range(5):
        assert abs(e_test[nr] + 1 / (nr + l_test + 1)**2) < 1e-7

# --- Averages and leading coefficient of the p states ---
energy, u, r, dr, lead = radial_states(1)
n_values = range(2, 8)
mean_r = {}
c2_numeric = {}
for n in n_values:
    density = u[n - 2]**2 * dr
    mean_r[n] = np.sum(density * r)
    c2_numeric[n] = lead[n - 2]**2
    inv2, inv3, inv4 = (np.sum(density / r**p) for p in (2, 3, 4))
    assert abs(inv2 * 3 * n**3 / 2 - 1) < 1e-6
    assert abs(inv3 * 3 * n**3 - 1) < 1e-6
    assert abs(5 * inv4 / (2 / n**3 - 4 / (3 * n**5)) - 1) < 1e-6
    assert abs(9 * c2_numeric[n] / (10 * inv4 - 4 * inv3 / n**2) - 1) < 1e-6
    assert abs(c2_numeric[n] / (4 * strength(n) / 9) - 1) < 1e-6
    assert abs(mean_r[n] / ((3 * n**2 - 2) / 2) - 1) < 1e-6

# --- Differential identity, on an explicit 3p function ---
from sympy.physics.hydrogen import R_nl
rs = sp.symbols("r", positive=True)
us = rs * R_nl(3, 1, rs, 1)
W = 2 / rs**2 - 2 / rs + sp.Rational(1, 9)
for f in (sp.Integer(1), 1 / rs, rs**-2):
    bracket = (f * sp.diff(us, rs)**2 - sp.diff(f, rs) * us * sp.diff(us, rs)
               + sp.diff(f, rs, 2) * us**2 / 2 - f * W * us**2)
    right = us**2 * (sp.diff(f, rs, 3) / 2 - 2 * sp.diff(f, rs) * W
                     - f * sp.diff(W, rs))
    assert sp.simplify(sp.diff(bracket, rs) - right) == 0


# --- Momentum-space sum of k A(k) against the gradient at the origin ---
def origin_slope_from_momentum(n):
    b = [1.0]
    for j in range(n - 2):
        b.append(b[j] * 2 * ((j + 2) / n - 1) / ((j + 1) * (j + 4)))
    norm2 = sum(bi * bj * math.factorial(i + j + 4) / (2 / n)**(i + j + 5)
                for i, bi in enumerate(b) for j, bj in enumerate(b))

    def moment(m, k):
        return math.factorial(m) / (1 / n - 1j * k)**(m + 1)

    def integrand(k):
        # spherical Bessel transform of R(r), times k^3
        transform = sum(bj * (moment(j + 1, k).imag / k**2
                              - moment(j + 2, k).real / k)
                        for j, bj in enumerate(b))
        return k**3 * transform

    total = (quad(integrand, 0, 2, limit=300)[0]
             + quad(integrand, 2, np.inf, limit=300)[0])
    return 2 / (3 * math.pi) * total / math.sqrt(norm2)


for n in (2, 3, 4):
    assert abs(origin_slope_from_momentum(n)**2 / c2_numeric[n] - 1) < 1e-5

# --- Linear interband element in a periodic potential (hbar = m = 1) ---
G_vectors = 2.0 * np.arange(-12, 13)


def bloch(k):
    ham = np.diag((k + G_vectors)**2 / 2)
    ham += 1.5 * (np.eye(25, k=1) + np.eye(25, k=-1))
    e, v = eigh(ham)
    return e, v.T @ np.diag(k + G_vectors) @ v


e0, p0 = bloch(0.0)
val, con = 0, 2                      # two bands of equal parity
assert abs(p0[con, val]) < 1e-9 and abs(p0[1, val]) > 0.1
kp_slope = sum(p0[con, j] * p0[j, val]
               * (1 / (e0[val] - e0[j]) + 1 / (e0[con] - e0[j]))
               for j in range(25) if j not in (val, con))
k_small = 1e-3
direct_slope = abs(bloch(k_small)[1][con, val]) / k_small
assert abs(direct_slope / abs(kp_slope) - 1) < 1e-4

# --- Sum of all strengths ---
sum_formula = zeta(3) - zeta(5)
sum_direct = sum(strength(n) for n in range(2, 20001))
assert abs(sum_direct - sum_formula) < 1e-8

# --- Example: rough typical values for the yellow series of Cu2O ---
gap = 2.172                          # eV
m_e, m_h = 1.0, 0.6                  # free-electron masses
eps_r = 7.5
index = 3.0
Q_abs = 0.1                          # chosen round value
spin_factor = 2
width = 1.5e-3                       # eV, full width of the 2P line
lattice = 0.43                       # nm
eV = const.e
mu = m_e * m_h / (m_e + m_h)
bohr = const.physical_constants["Bohr radius"][0]
rydberg_H = const.physical_constants["Rydberg constant times hc in eV"][0]
a = bohr * eps_r / mu                # m
Ry = rydberg_H * mu / eps_r**2       # eV


def line_energy(n):
    return gap - Ry / n**2


def eps2_area(n):
    """Area of the line in Im(eps) over photon energy, in eV."""
    omega = line_energy(n) * eV / const.hbar
    grad2 = strength(n) / (3 * math.pi * a**5)
    return (math.pi * const.e**2 * spin_factor * const.hbar**2 * Q_abs**2
            * grad2 / (const.epsilon_0 * const.m_e**2 * omega**2)) / eV


# Prefactor against a Lorentz oscillator; finite damping costs less than 1e-3
damping = 1e-3
lorentz = quad(lambda x: damping * x / ((1 - x**2)**2 + (damping * x)**2),
               0, 5, points=[0.99, 1.0, 1.01], limit=500)[0]
w2 = line_energy(2) * eV / const.hbar
grad2_numeric = c2_numeric[2] * 3 / (4 * math.pi) / a**5
osc_density = (2 * spin_factor * const.hbar**2 * Q_abs**2 * grad2_numeric
               / (const.m_e * const.hbar * w2))
area_lorentz = (const.hbar * const.e**2 * osc_density * lorentz
                / (const.epsilon_0 * const.m_e * w2)) / eV
assert abs(area_lorentz / eps2_area(2) - 1) < 3e-3

alpha_area = (line_energy(2) * eV / (const.hbar * const.c * index)
              * eps2_area(2) / 100)  # eV/cm
alpha_peak = 2 * alpha_area / (math.pi * width)


# --- Effects left out of the model ---
def short_range(depth, size=60):
    return radial_states(1, lambda rr: -depth * np.exp(-rr**2), size)


def defect(depth):
    return 7 - 1 / math.sqrt(-short_range(depth)[0][5])


depth = brentq(lambda v: defect(v) - 0.2, 0.0, 6.0)
e_sr, _, _, _, lead_sr = short_range(depth)
ratio_sr = (lead_sr[0] / lead_sr[5])**2
lead_check = short_range(depth, 45)[4]
assert abs((lead_check[0] / lead_check[5])**2 / ratio_sr - 1) < 2e-3

photon_q = index * line_energy(2) * eV / (const.hbar * const.c)
s_lead = radial_states(0)[4][0]
quadrupole_ratio = (photon_q**2 * s_lead**2 / (4 * math.pi * a**3)
                    / grad2_numeric)
recoil = (const.hbar * photon_q)**2 / (2 * (m_e + m_h) * const.m_e) / eV
coulomb = const.e / (4 * math.pi * const.epsilon_0 * eps_r)   # V m


def ionizing_field(n):
    return (Ry / n**2)**2 / (4 * coulomb)                     # V/m


for n in (2, 7):
    distance = np.geomspace(1e-10, 1e-4, 200001)
    barrier = np.max(-coulomb / distance - ionizing_field(n) * distance)
    assert abs(barrier / (-Ry / n**2) - 1) < 1e-5

eps_low = 6.5
print(f"Gap (rough input): {gap:.3f} eV")
print(f"Electron, hole mass (rough input): {m_e:.1f}, {m_h:.1f} m0")
print(f"Relative permittivity (rough input): {eps_r:.1f}")
print(f"Refractive index (rough input): {index:.1f}")
print(f"2P full linewidth (rough input): {width*1e3:.1f} meV")
print(f"Lattice constant (rough input): {lattice:.2f} nm")
print(f"|Q| (chosen), spin factor g: {Q_abs:.1f}, {spin_factor}")
print(f"Reduced mass: {mu:.3f} m0")
print(f"Exciton Rydberg: {Ry*1e3:.2f} meV")
print(f"Exciton radius a: {a*1e9:.3f} nm")
print("n | binding meV | energy eV | wavelength nm | (n^2-1)/n^5 | rel. to 2P")
for n in n_values:
    lam = const.h * const.c / (line_energy(n) * eV) * 1e9
    print(f"{n} | {Ry/n**2*1e3:.2f} | {line_energy(n):.4f} | {lam:.2f} | "
          f"{strength(n):.6f} | {strength(n)/strength(2):.4f}")
print("n | c^2 from diagonalization | 4(n^2-1)/(9n^5), units a^-5")
for n in (2, 3, 7):
    print(f"{n} | {c2_numeric[n]:.8f} | {4*strength(n)/9:.8f}")
print(f"Sum of (n^2-1)/n^5 over the series: {sum_formula:.5f}")
print(f"Share of 2P in the bound series: {100*strength(2)/sum_formula:.1f} %")
print(f"Mean radius 2P, 7P: {mean_r[2]*a*1e9:.2f}, {mean_r[7]*a*1e9:.1f} nm")
print(f"2P area in Im(eps): {eps2_area(2)*1e6:.2f} micro-eV")
print(f"2P area in absorption coefficient: {alpha_area:.3f} eV/cm")
print(f"2P peak absorption coefficient: {alpha_peak:.0f} 1/cm")
print(f"Periodic-potential test, slope direct: {direct_slope:.5f}")
print(f"Periodic-potential test, slope k.p sum: {abs(kp_slope):.5f}")
print(f"1/E^2 factor, 2P over 7P, excess: "
      f"{100*((line_energy(7)/line_energy(2))**2-1):.2f} %")
print(f"Short-range model: depth {depth:.3f} Ry, range 1 a, 7P defect "
      f"{defect(depth):.3f}")
print(f"2P binding with short-range term: {-e_sr[0]*Ry*1e3:.2f} meV")
print(f"Strength ratio 2P/7P, ideal: {strength(2)/strength(7):.2f}")
print(f"Strength ratio 2P/7P, with short-range term: {ratio_sr:.2f}")
print(f"Permittivity {eps_low}: Rydberg x {(eps_r/eps_low)**2:.2f}, "
      f"strengths x {(eps_r/eps_low)**5:.2f}")
print(f"(lattice constant/(2a))^2: {(lattice*1e-9/(2*a))**2:.3f}")
print(f"Photon wavevector times a: {photon_q*a:.4f}")
print(f"Exciton recoil energy: {recoil*1e6:.1f} micro-eV")
print(f"Quadrupole 1S over 2P, equal coefficients: {quadrupole_ratio:.3f}")
for temperature in (2, 300):
    print(f"kT at {temperature} K: "
          f"{const.k*temperature/eV*1e3:.3f} meV")
print(f"Classical ionizing field 2P: {ionizing_field(2)/100:.0f} V/cm")
print(f"Classical ionizing field 7P: {ionizing_field(7)/100:.1f} V/cm")
print("OK")
```

Output:

```
Gap (rough input): 2.172 eV
Electron, hole mass (rough input): 1.0, 0.6 m0
Relative permittivity (rough input): 7.5
Refractive index (rough input): 3.0
2P full linewidth (rough input): 1.5 meV
Lattice constant (rough input): 0.43 nm
|Q| (chosen), spin factor g: 0.1, 2
Reduced mass: 0.375 m0
Exciton Rydberg: 90.70 meV
Exciton radius a: 1.058 nm
n | binding meV | energy eV | wavelength nm | (n^2-1)/n^5 | rel. to 2P
2 | 22.68 | 2.1493 | 576.85 | 0.093750 | 1.0000
3 | 10.08 | 2.1619 | 573.49 | 0.032922 | 0.3512
4 | 5.67 | 2.1663 | 572.32 | 0.014648 | 0.1562
5 | 3.63 | 2.1684 | 571.78 | 0.007680 | 0.0819
6 | 2.52 | 2.1695 | 571.49 | 0.004501 | 0.0480
7 | 1.85 | 2.1701 | 571.32 | 0.002856 | 0.0305
n | c^2 from diagonalization | 4(n^2-1)/(9n^5), units a^-5
2 | 0.04166667 | 0.04166667
3 | 0.01463192 | 0.01463192
7 | 0.00126931 | 0.00126931
Sum of (n^2-1)/n^5 over the series: 0.16513
Share of 2P in the bound series: 56.8 %
Mean radius 2P, 7P: 5.29, 76.7 nm
2P area in Im(eps): 10.71 micro-eV
2P area in absorption coefficient: 0.389 eV/cm
2P peak absorption coefficient: 165 1/cm
Periodic-potential test, slope direct: 0.79808
Periodic-potential test, slope k.p sum: 0.79808
1/E^2 factor, 2P over 7P, excess: 1.95 %
Short-range model: depth 3.659 Ry, range 1 a, 7P defect 0.200
2P binding with short-range term: 27.55 meV
Strength ratio 2P/7P, ideal: 32.83
Strength ratio 2P/7P, with short-range term: 49.56
Permittivity 6.5: Rydberg x 1.33, strengths x 2.05
(lattice constant/(2a))^2: 0.041
Photon wavevector times a: 0.0346
Exciton recoil energy: 25.4 micro-eV
Quadrupole 1S over 2P, equal coefficients: 0.038
kT at 2 K: 0.172 meV
kT at 300 K: 25.852 meV
Classical ionizing field 2P: 6696 V/cm
Classical ionizing field 7P: 44.6 V/cm
OK
```
